# Exponential field acceleration of oxide breakdown in the thermochemical E model

In the thermochemical E model an insulating film fails when thermal activation has broken a critical fraction of its weak bonds, and the electric field lowers the barrier to breaking. The breakdown time is

$$t_{BD}=A\,\exp\!\left[\frac{H_0-p_0LF}{k_BT}\right],\qquad L=\frac{2+k}{3},\tag{1}$$

and its field acceleration is

$$\gamma\equiv-\frac{\partial\ln t_{BD}}{\partial F}=\frac{p_0}{k_BT}\,\frac{2+k}{3}.\tag{2}$$

Here $F$ is the macroscopic field in the film, $k$ its dielectric constant, $T$ the temperature, $H_0$ the zero-field barrier and $A$ a prefactor independent of $F$. The moment $p_0$ is the component along the field of the dipole of the transition state minus that of the intact bond. The result is conditional: it needs surroundings of cubic or equivalent isotropic symmetry, a bond site as polarizable as the host sites, a barrier linear in the field, bonds with a common orientation, no healing, and a fixed critical fraction. Gaussian units are used in the algebra.

The factor $L$ comes from the difference between the field at a bond and the average field. The polarization is

$$P=\frac{k-1}{4\pi}F .$$

Draw a sphere around the bond, large compared with the atomic spacing and small compared with the film. Matter outside it may be treated as continuous. Removing the continuous matter inside leaves a cavity whose wall carries the surface charge density $-P\cos\theta$, with $\theta$ measured from the direction of $P$. A wall element at polar angle $\theta$ produces at the centre a field component $P\cos^2\theta\,d\Omega$ along $P$, so the wall contributes

$$P\int\cos^2\theta\,d\Omega=2\pi P\int_{-1}^{1}c^2\,dc=\frac{4\pi}{3}P .$$

The discrete dipoles $p$ inside the sphere must now be put back. Their field at the centre is

$$p\sum_j\frac{3z_j^2-r_j^2}{r_j^5}=0,$$

because cubic symmetry makes the sums over $x_j^2/r_j^5$, $y_j^2/r_j^5$ and $z_j^2/r_j^5$ equal, each one third of the sum over $r_j^2/r_j^5$. Therefore

$$F_{loc}=F+\frac{4\pi}{3}P=F+\frac{k-1}{3}F=\frac{k+2}{3}F=LF.\tag{3}$$

For $k=1$ there is no polarization and $L=1$.

Equation (3) was tested without the cavity construction, by solving for the mutually induced dipoles of a film of 29 square-lattice planes. With cubic spacing and a polarizability giving $k=3.9$, the local factor in the middle plane is 1.9667, equal to $(2+3.9)/3$ to the digits shown. In the surface plane, which lacks neighbours on one side, it is 1.9299, about 2 % lower. The symmetry condition matters more. If the planes are moved 1.1 times as far apart and the polarizability is readjusted to hold $k$ at 3.9, the factor falls to 1.6934, or 14 % below the cubic value. The dielectric constant alone does not determine the local field.

It remains to show that this field multiplies the bond dipole in the energy, since the bond also polarizes its neighbours. Let site $i$ have polarizability $\alpha$ and induced dipole $\mathbf q_i$, and let a fixed dipole $\boldsymbol\mu$ be added at site 0. The total dipoles are $\mathbf P_i=\mathbf q_i+\boldsymbol\mu\,\delta_{i0}$. With $\mathbf F_0$ the field of the external charges and $D_{ij}$ the symmetric dipole-field tensor, $D_{ii}=0$, the energy is

$$U=\sum_i\frac{q_i^2}{2\alpha}-\frac12\sum_{ij}\mathbf P_i\!\cdot\! D_{ij}\mathbf P_j-\sum_i\mathbf P_i\!\cdot\!\mathbf F_0 .$$

The first term is the cost of inducing the dipoles. Setting $\partial U/\partial\mathbf q_i=0$ gives $\mathbf q_i/\alpha=\mathbf F_0+\sum_jD_{ij}\mathbf P_j$, the usual response to the total field at the site. When $\boldsymbol\mu$ is varied, the relaxed $\mathbf q_i$ change too, but their change does not alter $U$ to first order because $U$ is stationary in them. Only the explicit dependence counts:

$$\frac{dU_{min}}{d\boldsymbol\mu}=-\Big(\mathbf F_0+\sum_jD_{0j}\mathbf P_j\Big)=-\big(\mathbf F_{loc}+R\boldsymbol\mu\big).$$

The last form uses the linearity of the response: $\mathbf F_{loc}$ is the field at the site before $\boldsymbol\mu$ is inserted, and $R\boldsymbol\mu$ is the field returned by the neighbours that $\boldsymbol\mu$ polarizes. Integrating from zero dipole,

$$U_{min}(\boldsymbol\mu)=U_{min}(0)-\boldsymbol\mu\cdot\mathbf F_{loc}-\tfrac12\boldsymbol\mu\cdot R\boldsymbol\mu .\tag{4}$$

The last term does not depend on the applied field. It differs between the intact bond and the transition state, but that difference belongs to $H_0$. The field-dependent part is $-\boldsymbol\mu\cdot\mathbf F_{loc}$, with no further screening factor. A direct minimization for a cubic cluster of 64 polarizable sites confirmed this mixed term to within rounding error. In a large film one bond hardly changes the macroscopic field, so $F$ may be held fixed during the reaction. The field $\mathbf F_{loc}$ equals $LF$ only if site 0 has the host polarizability $\alpha$. If it has $\alpha_0$ instead, and the relaxed neighbours return a field $R_0$ per unit total dipole at site 0, the factor becomes $L(1-\alpha R_0)/(1-\alpha_0R_0)$. In the cubic lattice with $k=3.9$, $\alpha R_0\approx0.21$, so the factor is 1.56 at an unpolarizable site and 2.27 at a site 1.5 times as polarizable as the host, although the surroundings remain cubic.

Now let $s$ be the reaction coordinate, $V(s)$ the bond energy without field and $\mu(s)$ the dipole component along the field. By (4), the energy in the field is

$$G(s,F_{loc})=V(s)-\mu(s)F_{loc}.$$

The intact bond sits at a minimum $s_0$ and the transition state at a maximum $s_{TS}$. Both points move with the field, but at each of them $\partial G/\partial s=0$, so

$$\frac{d}{dF_{loc}}G(s_*,F_{loc})=\frac{\partial G}{\partial s}\frac{ds_*}{dF_{loc}}+\frac{\partial G}{\partial F_{loc}}=-\mu(s_*),$$

where $s_*$ is either point. Subtracting the two energies gives, to first order in the field,

$$B(F)=H_0-(\mu_{TS}-\mu_0)F_{loc}=H_0-p_0LF.\tag{5}$$

The sign deserves attention. An intact bond with dipole of size $p$ opposed to the field has $\mu_0=-p$. If the dipole vanishes at the transition state, $p_0=0-(-p)=p$, and the barrier falls. The field has raised the energy of the intact bond and left the transition state alone. A bond whose dipole lies along the field has $p_0=-p$ and becomes harder to break. A dipole that is the same in both states gives no acceleration to first order in the field, however large it is.

With attempt frequency $\nu$, taken as independent of the field, each bond breaks at the rate

$$r=\nu\exp\!\left[-\frac{H_0-p_0LF}{k_BT}\right].$$

If broken bonds do not heal, the number $N$ of intact bonds obeys $dN/dt=-rN$, so $N=N_0e^{-rt}$. Breakdown is assigned to the moment when a fraction $f$ is broken, $1-e^{-rt_{BD}}=f$. Hence

$$t_{BD}=\frac{-\ln(1-f)}{r},\qquad A=\frac{-\ln(1-f)}{\nu},$$

which is (1); differentiating its logarithm with respect to $F$ gives (2). The exponential in (1) is thus the reciprocal of the Boltzmann factor of a barrier linear in the field. Differentiating instead with respect to $1/k_BT$ at fixed $F$, with $A$ independent of temperature, gives the apparent activation energy $H_0-p_0LF$. It falls with field for the same reason that $\gamma$ varies as $1/T$: both express the one product $p_0LF/k_BT$.

Consider a thermally grown SiO$_2$ gate oxide 10 nm thick at 378 K (105 °C), with the rough model parameters $k=3.9$, $p_0=7.0\ e\,$Å, $H_0=2.6$ eV, $\nu=10^{13}$ s$^{-1}$ and $f=0.01$. The effective dipole is $7.0\times1.9667=13.77\ e\,$Å. Since $1\ e\,$Å in a field of 1 MV/cm is 0.01 eV, each MV/cm lowers the barrier by 0.1377 eV. With $k_BT=0.03259$ eV,

$$\gamma=\frac{0.13767}{0.032586}=4.22\ \text{cm/MV},$$

or 1.83 decades per MV/cm. At 298 K the same dipole gives 5.36 cm/MV.

At a stress field of 10 MV/cm, or 10 V across the oxide, the barrier is $2.6-1.377=1.223$ eV and the lifetime is 20 s. At 6 MV/cm the barrier is 1.774 eV and the lifetime is $4.4\times10^8$ s, or 14 years. The ratio is $\exp(4.225\times4)=2.2\times10^7$. The projection therefore multiplies any error in $\gamma$ by 4 MV/cm and then exponentiates it.

The steps can be tested together at low field. Take the bond energy

$$V(s)=H_0(3s^2-2s^3),$$

which has its minimum at $s=0$ and a barrier $H_0$ at $s=1$, and let the dipole grow linearly with $s$ by $p_0$, so that the field adds $-Ws$ with $W=p_0LF$. The classical transition-state rate is proportional to $e^{-G(s_{TS})/k_BT}$ divided by the integral of $e^{-G(s)/k_BT}$ over the well. Evaluating that integral numerically, with $L$ taken from the film of dipoles, gives $\gamma=4.216$ cm/MV near zero field against 4.225 from (2). The deficit of 0.2 % has a simple origin. The derivative of the logarithm of the rate with respect to $W$ is $(1-\langle s\rangle)/k_BT$, where $\langle s\rangle$ is the thermal mean position in the well. For the quadratic part of $V$ the variance is $\sigma^2=k_BT/6H_0$, and the cubic part shifts the mean, to first order, by

$$\langle s\rangle=\frac{2H_0\langle s^4\rangle}{k_BT}=\frac{6H_0\sigma^4}{k_BT}=\frac{k_BT}{6H_0}=0.002 .$$

The same bond shows where the linear barrier fails. Its stationary points in the field satisfy $6H_0s(1-s)=W$, so

$$s_\pm=\frac{1\pm u}{2},\qquad u=\sqrt{1-\frac{2W}{3H_0}} .$$

Since $dG/ds=6H_0(s-s_-)(s_+-s)$ and $s_+-s_-=u$, the barrier is

$$B=6H_0\int_{s_-}^{s_+}(s-s_-)(s_+-s)\,ds=6H_0\,\frac{u^3}{6}=H_0\left(1-\frac{2W}{3H_0}\right)^{3/2}.$$

Expanding with $(1-y)^{3/2}=1-\frac32y+\frac38y^2+\dots$ and $y=2W/3H_0$,

$$B=H_0-W+\frac{W^2}{6H_0}+\dots\tag{6}$$

The linear term is that of (5). The quadratic one arises because the field pulls the minimum and the maximum towards each other, which shortens the path over which it does work. It is negligible when $W^2/6H_0\ll k_BT$, a stricter condition than $W\ll H_0$. At 10 MV/cm the soft bond has a barrier of 1.353 eV instead of 1.223 eV, a difference of four times $k_BT$. At 6 MV/cm it has 1.819 eV instead of 1.774 eV.

With the change in well width included, the ratio of lifetimes between 6 and 10 MV/cm becomes $1.6\times10^6$, and the mean acceleration is 3.56 cm/MV, 16 % below (2). If the stress lifetime is held fixed, the projected lifetime at use is 14 times shorter than the linear law with the same $p_0$ would give. A straight line fitted to data near 10 MV/cm would err the other way. Since $dB/dW=-u$, the barrier falls more steeply at low field, and in this soft model a tangent drawn at high field underestimates the barrier at use. If the stationary points are stiff, they hardly move and the barrier stays nearly linear in the field; if they are soft, the exponential law is a local fit with its own effective dipole.

Random orientation has a milder effect on the slope. If the dipole change makes an angle with the field whose cosine is $c$, the barrier is $H_0-Wc$. With $x=W/k_BT$, the mean initial rate over all directions carries the factor

$$\frac12\int_{-1}^{1}e^{xc}\,dc=\frac{\sinh x}{x}\tag{7}$$

in place of $e^x$. Its logarithmic derivative with respect to $F$ is $\gamma(\coth x-1/x)$. For $x\gg1$ this is $\gamma-1/F$, close to the aligned result. For $x\ll1$ it is $\gamma x/3$, which vanishes with the field: bonds strengthened by the field then cancel, to first order, those weakened by it. The crossover $x=1$ lies at 0.24 MV/cm, far below the fields of the example.

At large $x$ the factor (7) is $e^x/2x$, so the initial rate predicts a lifetime $2x$ times that of aligned bonds, or 84 times at 10 MV/cm. Solving for the time at which 1 % of all bonds are broken gives 2170 s, 107 times the aligned value. The excess arises because the best-aligned bonds are being used up. The mean acceleration between 6 and 10 MV/cm is 4.07 cm/MV, 4 % below (2). Between these fields, orientation thus changes the lifetime greatly and the slope little.

The value of $k$ needs a decision as well. Bond breaking at these barriers is a rare event, and the ions around the bond have time to follow the applied field, which calls for the static constant. Using a rough optical value of 2.25, which leaves out the ionic response, would lower $\gamma$ to 3.04 cm/MV; the value $n^2\approx2.13$ of silica in the visible would lower it to 2.96 cm/MV. The stretched lattice would give 3.64 cm/MV.

The model also leaves out the current. Electrons tunnel through the triangular barrier $\phi-eFz$, which ends at $z=\phi/eF$. In the semiclassical approximation the transmission is $e^{-S}$ with

$$S(\phi)=\frac{2\sqrt{2m_{ox}}}{\hbar}\int_0^{\phi/eF}\!\!\sqrt{\phi-eFz}\,dz=\frac{4\sqrt{2m_{ox}}\,\phi^{3/2}}{3\hbar eF}.$$

For electrons of free mass $m$ in the emitter, the states number $2\,d^3p/(2\pi\hbar)^3$, and $v_z\,dp_z$ equals the element of normal energy. Integrating the Fermi function over the transverse momenta gives $2\pi mk_BT\ln(1+e^{\xi/k_BT})$, where $\xi$ is the depth of the normal energy below the Fermi level. The current density is therefore

$$J=\frac{em}{2\pi^2\hbar^3}\int k_BT\ln\!\left(1+e^{\xi/k_BT}\right)e^{-S(\phi+\xi)}\,d\xi .$$

With the rough values $\phi=3.1$ eV and $m_{ox}=0.42\,m$, $S(\phi)$ is 24.2 at 10 MV/cm, and $J$ is $4.7\times10^{-3}$ A/cm$^2$ there and $3.0\times10^{-10}$ A/cm$^2$ at 6 MV/cm. By the breakdown times of the E model, 0.10 and 0.13 C/cm$^2$ have passed. The image force and the conservation of transverse momentum across the change of mass are left out, so these absolute values are good only to about an order of magnitude; these two omissions change the ratio of the two currents by less than 20 %. The emitter here is a free-electron metal with a deep Fermi sea; a shallow, silicon-like emitter (Fermi level 0.1 eV above the band edge, transverse mass $0.19\,m$) roughly halves the ratio. A rival rule, that breakdown needs a fixed injected charge, would predict a lifetime ratio of $1.6\times10^7$, close to the $2.2\times10^7$ of the E model. For these parameters the two end points can hardly tell the mechanisms apart. At 5 MV/cm the ratios to the stress lifetime are $4.6\times10^{10}$ for constant charge and $1.5\times10^9$ for the E model, a disagreement by a factor of 31. Fields midway between the end points separate the two rules better: at 8 MV/cm their ratios differ by a factor of about 8. The two projections cross near 5.9 MV/cm; for the shallow emitter they cross near 5.6 MV/cm, and the factor at 5 MV/cm is about 10 to 12 instead of 31. Below that they separate rapidly as the field falls, but there testing takes longest.

Set beside real oxides, an acceleration of a few cm/MV is of the right rough size for thick SiO$_2$ films at high field, but the microscopic parameters should not be read literally. A moment of $7\ e\,$Å is 34 debye; over a rough Si–O distance of 1.6 Å it would require a charge of 4.4 $e$, more than the full ionic charge of 4 $e$ on silicon. It is an effective, fitted quantity, and measuring $\gamma$ at one $k$ and $T$ fixes the product $p_0L$, not its factors. Real oxides are amorphous, so $L$ varies from site to site. Since the rate is exponential in $L$, the sites with the largest local field can count for more than the average one. Real oxides also conduct and fail statistically, at weak spots whose number grows with area, which a single fraction $f$ does not describe. Of the departures sized here, bond softness moves the projection to 6 MV/cm by a factor of 14 at fixed stress lifetime, and the choice between field and injected charge moves the one to 5 MV/cm by about 10 to 30, depending on the emitter. The local factor matters as much: with $p_0$ and the stress lifetime fixed, the stretched lattice shortens the projection to 6 MV/cm by $\exp[4(4.225-3.638)]\approx10$, the optical constant would shorten it by about 110 to 160, and a bond site without polarizability by about 30. Healing was not sized. A lifetime of 14 years from (1) is therefore a statement about this model with these parameters, and as a design figure it would need evidence that the same mechanism and the same slope hold down to the field of use. The values used here are collected in the numerical output.

## Calculated quantities

```
dielectric constant, static: 3.9
bond dipole change p0: 7.0 e A = 33.6 debye
charge needed over 1.6 A: 4.38 e
zero-field barrier H0: 2.6 eV
attempt frequency: 1.0e+13 1/s
critical broken fraction: 0.01
temperature: 378.15 K, kT = 0.03259 eV
oxide thickness: 10.0 nm
local factor (2+k)/3: 1.9667
local factor, film sum, middle: 1.9667
local factor, film sum, surface plane: 1.9299
local factor, planes 1.1 times apart: 1.6934
effective dipole p0*L: 13.767 e A
barrier lowering per MV/cm: 0.1377 eV
gamma: 4.225 cm/MV
gamma in decades: 1.835 per MV/cm
gamma from film sum and rate integral: 4.216 cm/MV
gamma at 298.15 K: 5.358 cm/MV
field where x = 1: 0.237 MV/cm
field of zero linear barrier: 18.89 MV/cm
stress: 10.0 MV/cm, 10.0 V across oxide
  linear barrier: 1.223 eV
  lifetime: 2.024e+01 s = 6.416e-07 years
use: 6.0 MV/cm, 6.0 V across oxide
  linear barrier: 1.774 eV
  lifetime: 4.417e+08 s = 1.401e+01 years
low: 5.0 MV/cm, 5.0 V across oxide
  linear barrier: 1.912 eV
  lifetime: 3.019e+10 s = 9.573e+02 years
lifetime ratio use/stress: 2.183e+07
soft barrier at stress: 1.353 eV
soft barrier at use: 1.819 eV
soft bond, ratio use/stress: 1.558e+06
soft bond, mean gamma: 3.565 cm/MV
random bonds, lifetime at stress: 2.170e+03 s
random bonds, lifetime at use: 2.556e+10 s
random bonds, mean gamma: 4.071 cm/MV
gamma with k = 2.25: 3.043 cm/MV
gamma with stretched lattice: 3.638 cm/MV
tunnel barrier: 3.1 eV, oxide mass: 0.42 m
tunnel exponent at stress: 24.16
current at stress: 4.73e-03 A/cm2
current at use: 2.95e-10 A/cm2
charge passed by breakdown, stress: 9.58e-02 C/cm2
charge passed by breakdown, use: 1.30e-01 C/cm2
constant charge, ratio use/stress: 1.603e+07
constant charge, ratio low/stress: 4.633e+10
E model, ratio low/stress: 1.492e+09
```
